# Honeycomb Charge Stability and Triple-Point Splitting of Two Coupled Metallic Nanocrystals: verification in Python

```python
# Result under test: two coupled metallic nanocrystals have a honeycomb
# charge-stability diagram, and between the triple points ending a (1,0)|(0,1) edge both
# electron-addition levels fall by the mutual energy ECm = e^2 Cm/(C1 C2 - Cm^2).
# C1, C2: total capacitance of each nanocrystal (mutual part included);
# Cm: mutual capacitance; Cg1, Cg2: gate capacitances; N: excess electrons;
# n: gate-induced charge in units of e; E = e^2 C^-1: charging-energy matrix.
# Internal units: aF, V, aC, eV, nm.
import itertools
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq, fsolve, minimize_scalar

QE = sc.e * 1e18                  # elementary charge in aC
KB = sc.k / sc.e                  # Boltzmann constant in eV/K
rng = np.random.default_rng(7)

# Network nodes: 0 channel (grounded), 1 and 2 nanocrystals, 3 and 4 gates.
def free_energy(N, Vg, caps):
    """Stored energy minus work of the gate sources, in eV."""
    V = np.array([0.0, 0.0, 0.0, Vg[0], Vg[1]])
    M = np.zeros((2, 2))
    rhs = -QE * np.array(N, float)
    for (i, j), c in caps.items():
        for a, b in ((i, j), (j, i)):
            if a in (1, 2):
                M[a - 1, a - 1] += c
                if b in (1, 2):
                    M[a - 1, b - 1] -= c
                else:
                    rhs[a - 1] += c * V[b]
    V[1:3] = np.linalg.solve(M, rhs)
    total = 0.0
    for (i, j), c in caps.items():
        total += 0.5 * c * (V[i] - V[j])**2
        for a, b in ((i, j), (j, i)):
            if a in (3, 4):
                total -= V[a] * c * (V[a] - V[b])
    return total / QE

def difference(a, b, Vg, caps):
    return free_energy(a, Vg, caps) - free_energy(b, Vg, caps)

def node_totals(caps):
    return [sum(c for pair, c in caps.items() if k in pair) for k in (1, 2)]

def energy_matrix(C1, C2, Cm):
    return QE / (C1 * C2 - Cm**2) * np.array([[C2, Cm], [Cm, C1]])

def triple_points(caps):
    low = fsolve(lambda v: [difference((1, 0), (0, 0), v, caps),
                            difference((0, 1), (0, 0), v, caps)],
                 [0.1, 0.1], xtol=1e-12)
    high = fsolve(lambda v: [difference((1, 1), (0, 1), v, caps),
                             difference((1, 1), (1, 0), v, caps)],
                  [0.1, 0.1], xtol=1e-12)
    return low, high

# Random networks with cross capacitances: free energy and level splitting.
for _ in range(12):
    caps = {(0, 1): rng.uniform(.3, 2), (0, 2): rng.uniform(.3, 2),
            (1, 2): rng.uniform(.05, 2), (1, 3): rng.uniform(.3, 1),
            (2, 4): rng.uniform(.3, 1), (1, 4): rng.uniform(0, .1),
            (2, 3): rng.uniform(0, .1)}
    c1, c2 = node_totals(caps)
    Er = energy_matrix(c1, c2, caps[1, 2])
    Vg = rng.uniform(-1, 1, 2)
    n = np.array([caps[1, 3] * Vg[0] + caps[1, 4] * Vg[1],
                  caps[2, 3] * Vg[0] + caps[2, 4] * Vg[1]]) / QE
    def quadratic(N):
        return 0.5 * (np.array(N) - n) @ Er @ (np.array(N) - n)
    for N in ((1, 0), (0, 1), (2, -1), (3, 2)):
        assert abs(difference(N, (0, 0), Vg, caps)
                   - quadratic(N) + quadratic((0, 0))) < 1e-9
    low, high = triple_points(caps)
    for state in ((1, 0), (0, 1)):
        drop = (difference(state, (0, 0), low, caps)
                - difference(state, (0, 0), high, caps))
        assert abs(drop - Er[0, 1]) < 1e-7

# Six-neighbour rule against exhaustive search for the ground state.
states = np.array(list(itertools.product(range(-5, 7), repeat=2)))
SIX = np.array([(1, 0), (-1, 0), (0, 1), (0, -1), (1, -1), (-1, 1)])

def six_rule_is_right(E, x):
    d = x - states
    best = np.argmin(np.einsum('ki,ij,kj->k', d, E, d))
    norms = np.einsum('vi,ij,vj->v', SIX, E, SIX)
    passed = np.all(2 * d @ E @ SIX.T <= norms + 1e-12, axis=1)
    return passed.sum() == 1 and passed[best]

for _ in range(300):
    cm = rng.uniform(.05, 3)
    Er = energy_matrix(cm + rng.uniform(.3, 3), cm + rng.uniform(.3, 3), cm)
    assert six_rule_is_right(Er, rng.uniform(0, 1, 2))
# Control: positive matrix with E12 > E11, impossible for a real network.
control = np.array([[1.0, 1.5], [1.5, 3.0]])
failures = sum(not six_rule_is_right(control, rng.uniform(0, 1, 2))
               for _ in range(300))
assert failures > 0

# Worked example: rough values for metal nanocrystals in SiO2.
Cm, Cg1, Cg2, Cch1, Cch2 = 0.30, 0.40, 0.50, 1.10, 1.40
caps = {(0, 1): Cch1, (0, 2): Cch2, (1, 2): Cm, (1, 3): Cg1, (2, 4): Cg2}
C1, C2 = node_totals(caps)
D = C1 * C2 - Cm**2
E = energy_matrix(C1, C2, Cm)
ECm = E[0, 1]
low, high = triple_points(caps)
split = high - low
assert np.allclose(split, [QE * Cm * (C1 - Cm) / (Cg1 * D),
                           QE * Cm * (C2 - Cm) / (Cg2 * D)], atol=1e-7)
near = list(itertools.product(range(-2, 4), repeat=2))
for point, trio in ((low, {(0, 0), (1, 0), (0, 1)}),
                    (high, {(1, 1), (1, 0), (0, 1)})):
    F = {s: free_energy(s, point, caps) for s in near}
    lowest = min(F.values())
    assert {s for s in near if F[s] < lowest + 1e-7} == trio

def edge_slope(a, b):
    base = difference(a, b, (0, 0), caps)
    g1 = difference(a, b, (0.1, 0), caps) - base
    g2 = difference(a, b, (0, 0.1), caps) - base
    return -g1 / g2

slopes = [edge_slope((1, 0), (0, 0)), edge_slope((0, 1), (0, 0)),
          edge_slope((1, 0), (0, 1))]
assert np.allclose(slopes, [-C2 * Cg1 / (Cm * Cg2), -Cm * Cg1 / (C1 * Cg2),
                            (C2 - Cm) * Cg1 / ((C1 - Cm) * Cg2)], rtol=1e-7)
edge_offset = (
    brentq(lambda v: difference((1, 1), (0, 1), (v, 0.1), caps), -3, 3)
    - brentq(lambda v: difference((1, 0), (0, 0), (v, 0.1), caps), -3, 3))
assert abs(edge_offset - QE * Cm / (Cg1 * C2)) < 1e-8

# Both gates tied together: thresholds from the ground state of the network.
def ground(v):
    return min(near, key=lambda s: free_energy(s, (v, v), caps))

def threshold(count):
    a, b = 0.0, 0.30
    for _ in range(32):
        mid = 0.5 * (a + b)
        if sum(ground(mid)) >= count:
            b = mid
        else:
            a = mid
    return b

first, second = threshold(1), threshold(2)
assert ground(first + 1e-4) == (0, 1) and ground(second + 1e-4) == (1, 1)
alone = brentq(lambda v: difference((1, 0), (0, 0), (v, v), caps), 0, 1)
delay = second - alone
assert abs(delay - QE * Cm / (C2 * Cg1 + Cm * Cg2)) < 1e-7

# Thermal charge fluctuations with many charge states.
def total_charge_moments(n, T):
    d = states - n
    U = 0.5 * np.einsum('ki,ij,kj->k', d, E, d)
    p = np.exp(-(U - U.min()) / (KB * T))
    p /= p.sum()
    N = states.sum(axis=1)
    dev = N - p @ N
    m2 = p @ dev**2
    return m2, p @ dev**4 - 3 * m2**2

centre = np.array([0.5, 0.5])
T_merge = brentq(lambda T: total_charge_moments(centre, T)[1], 50, 150)
T_formula = ECm / (2 * np.log(2) * KB)
assert abs(T_merge / T_formula - 1) < 0.02   # formula keeps four states only
assert total_charge_moments(centre, 300)[1] < 0
n_low = np.array([Cg1 * low[0], Cg2 * low[1]]) / QE
T_cold = 20.0
def minus_variance(t):
    return -total_charge_moments(n_low + np.linalg.solve(E, [t, t]), T_cold)[0]
opts = {'xatol': 1e-8}
peak1 = minimize_scalar(minus_variance, bounds=(-0.01, ECm / 2),
                        method='bounded', options=opts).x
peak2 = minimize_scalar(minus_variance, bounds=(ECm / 2, ECm + 0.01),
                        method='bounded', options=opts).x
assert abs(peak2 - peak1 - ECm - 2 * KB * T_cold * np.log(2)) < 1e-4

# Capacitances of two spheres over a conducting plane by repeated images.
radii, oxide, gap, eps_r = np.array([2.5, 3.0]), 2.0, 2.0, 3.9
heights = radii + oxide
side = np.sqrt((radii.sum() + gap)**2 - (heights[1] - heights[0])**2)
centres = np.array([[0.0, heights[0]], [side, heights[1]]])
flip = np.array([1.0, -1.0])

def image_charges(source, generations=12):
    new = [(np.zeros((0, 2)), np.zeros(0)), (np.zeros((0, 2)), np.zeros(0))]
    new[source] = (centres[source][None, :], np.array([radii[source]]))
    kept = [[new[0]], [new[1]]]
    for _ in range(generations):
        following = []
        for i in (0, 1):
            pos = np.vstack([new[1 - i][0], new[0][0] * flip, new[1][0] * flip])
            q = np.concatenate([new[1 - i][1], -new[0][1], -new[1][1]])
            r = pos - centres[i]
            s2 = (r**2).sum(axis=1)
            following.append((centres[i] + r * (radii[i]**2 / s2)[:, None],
                              -q * radii[i] / np.sqrt(s2)))
        new = following
        for i in (0, 1):
            kept[i].append(new[i])
    return [(np.vstack([k[0] for k in part]),
             np.concatenate([k[1] for k in part])) for part in kept]

def potential(point, charges):
    return sum((q / np.linalg.norm(point - pos, axis=1)
                - q / np.linalg.norm(point - pos * flip, axis=1)).sum()
               for pos, q in charges)

sets = [image_charges(0), image_charges(1)]
for source in (0, 1):
    for i in (0, 1):
        for angle in (0.3, 2.0, 4.4):
            p = centres[i] + radii[i] * np.array([np.cos(angle), np.sin(angle)])
            assert abs(potential(p, sets[source]) - (source == i)) < 2e-3
unit = 4 * np.pi * sc.epsilon_0 * eps_r * 1e9          # aF per nm
geo_C1 = unit * sets[0][0][1].sum()
geo_C2 = unit * sets[1][1][1].sum()
geo_Cm = -unit * sets[0][1][1].sum()
# Adding gates raises the node totals and screens the mutual capacitance.
assert C1 > geo_C1 and C2 > geo_C2 and Cm < geo_Cm

# Neglected effects, sized with rough material values.
density, barrier, mass, valley_mass, contact = 60.0, 3.5, 0.42, 0.19, 0.8
kF = (3 * np.pi**2 * density)**(1 / 3)                 # 1/nm
EF = sc.hbar**2 * (kF * 1e9)**2 / (2 * sc.m_e) / sc.e
spacing = 4 * EF / (3 * density * 4 / 3 * np.pi * radii**3)
cq = sc.e**2 * 2 * valley_mass * sc.m_e / (np.pi * sc.hbar**2)  # aF/nm^2
CQ = cq * np.pi * radii**2
soft1 = C1 - Cch1 + Cch1 * CQ[0] / (Cch1 + CQ[0])
soft2 = C2 - Cch2 + Cch2 * CQ[1] / (Cch2 + CQ[1])
ECm_soft = energy_matrix(soft1, soft2, Cm)[0, 1]
kappa = np.sqrt(2 * mass * sc.m_e * barrier * sc.e) / sc.hbar * 1e-9
modes = kF**2 * (np.pi * radii[0] / kappa) / (4 * np.pi)
conductance = modes * np.exp(-2 * kappa * oxide)       # in units of 2e^2/h
wait = sc.h / (2 * conductance * E[0, 0] / 2 * sc.e)
extra = np.array([C1 - Cm, C2 - Cm]) * contact / QE
bottom = np.array([0.0, oxide])
step = np.array([0.0, 0.01])
field = 10 * contact * sum(potential(bottom, s) - potential(bottom - step, s)
                           for s in sets) / 0.01       # MV/cm

hartree = sc.physical_constants['Hartree energy in eV'][0]
print(f"diameters 1, 2: {2*radii[0]:.1f}, {2*radii[1]:.1f} nm")
print(f"tunnel oxide, gap between crystals: {oxide:.1f}, {gap:.1f} nm")
print(f"relative permittivity of oxide: {eps_r:.1f}")
print(f"channel capacitances 1, 2: {Cch1:.2f}, {Cch2:.2f} aF")
print(f"gate capacitances Cg1, Cg2: {Cg1:.2f}, {Cg2:.2f} aF")
print(f"mutual capacitance Cm: {Cm:.2f} aF")
print(f"total C1, C2: {C1:.2f}, {C2:.2f} aF")
print(f"determinant D: {D:.3f} aF^2")
print(f"image method, no gates, C1, C2: {geo_C1:.3f}, {geo_C2:.3f} aF")
print(f"image method, no gates, Cm: {geo_Cm:.3f} aF")
print(f"E11, E22: {E[0,0]:.5f}, {E[1,1]:.5f} eV")
print(f"mutual energy ECm: {ECm:.5f} eV = {ECm/hartree:.4e} hartree")
print(f"triple point A (Vg1, Vg2): {low[0]:.5f}, {low[1]:.5f} V")
print(f"triple point B (Vg1, Vg2): {high[0]:.5f}, {high[1]:.5f} V")
print(f"separation B-A (Vg1, Vg2): {split[0]:.5f}, {split[1]:.5f} V")
print(f"level 1 at A: {abs(difference((1,0),(0,0),low,caps)):.5f} eV")
print(f"level 1 at B: {difference((1,0),(0,0),high,caps):.5f} eV")
print(f"level 2 at B: {difference((0,1),(0,0),high,caps):.5f} eV")
print(f"edge offset along Vg1: {edge_offset:.5f} V")
print(f"gate periods e/Cg1, e/Cg2: {QE/Cg1:.5f}, {QE/Cg2:.5f} V")
print(f"slope of edge (0,0)|(1,0): {slopes[0]:.4f}")
print(f"slope of edge (0,0)|(0,1): {slopes[1]:.4f}")
print(f"slope of edge (1,0)|(0,1): {slopes[2]:.4f}")
print(f"control matrix, six-neighbour failures: {failures} of 300")
print(f"common gate, first electron (on 2): {first:.5f} V")
print(f"common gate, second electron (on 1): {second:.5f} V")
print(f"common gate, 1 with 2 left empty: {alone:.5f} V")
print(f"delay caused by electron on 2: {delay:.5f} V")
print(f"peaks merge, many states: {T_merge:.1f} K")
print(f"peaks merge, four-state formula: {T_formula:.1f} K")
print(f"kT at 300 K: {KB*300:.5f} eV")
print(f"ECm/kT at 300 K: {ECm/(KB*300):.3f}")
print(f"peak separation at {T_cold:.0f} K: {peak2-peak1:.5f} eV")
print(f"rough electron density of metal: {density:.0f} per nm^3")
print(f"free-electron Fermi energy: {EF:.2f} eV")
print(f"level spacing 1, 2: {spacing[0]:.5f}, {spacing[1]:.5f} eV")
print(f"rough Si transverse mass: {valley_mass:.2f} m_e")
print(f"channel quantum capacitance: {cq:.3f} aF/nm^2")
print(f"ECm, channel charge confined under each crystal: {ECm_soft:.5f} eV")
print(f"relative change of ECm, an overestimate: {100*(ECm_soft/ECm-1):.0f} %")
print(f"rough barrier, oxide mass: {barrier:.1f} eV, {mass:.2f} m_e")
print(f"decay constant in oxide: {kappa:.2f} per nm")
print(f"tunnel conductance, upper bound: {conductance:.1e} x 2e^2/h")
print(f"waiting time per electron, lower bound: {wait:.1e} s")
print(f"rough contact potential to channel and gates: {contact:.1f} V")
print(f"electrons it draws onto 1, 2: {extra[0]:.1f}, {extra[1]:.1f}")
print(f"peak tunnel-oxide field from it: {field:.1f} MV/cm")
print("all tests passed")
```

Running it gives:

```
diameters 1, 2: 5.0, 6.0 nm
tunnel oxide, gap between crystals: 2.0, 2.0 nm
relative permittivity of oxide: 3.9
channel capacitances 1, 2: 1.10, 1.40 aF
gate capacitances Cg1, Cg2: 0.40, 0.50 aF
mutual capacitance Cm: 0.30 aF
total C1, C2: 1.80, 2.20 aF
determinant D: 3.870 aF^2
image method, no gates, C1, C2: 1.614, 1.994 aF
image method, no gates, Cm: 0.346 aF
E11, E22: 0.09108, 0.07452 eV
mutual energy ECm: 0.01242 eV = 4.5643e-04 hartree
triple point A (Vg1, Vg2): 0.17698, 0.13662 V
triple point B (Vg1, Vg2): 0.22356, 0.18382 V
separation B-A (Vg1, Vg2): 0.04657, 0.04720 V
level 1 at A: 0.00000 eV
level 1 at B: -0.01242 eV
level 2 at B: -0.01242 eV
edge offset along Vg1: 0.05462 V
gate periods e/Cg1, e/Cg2: 0.40054, 0.32044 V
slope of edge (0,0)|(1,0): -5.8667
slope of edge (0,0)|(0,1): -0.1333
slope of edge (1,0)|(0,1): 1.0133
control matrix, six-neighbour failures: 99 of 300
common gate, first electron (on 2): 0.14137 V
common gate, second electron (on 1): 0.21777 V
common gate, 1 with 2 left empty: 0.17111 V
delay caused by electron on 2: 0.04667 V
peaks merge, many states: 104.1 K
peaks merge, four-state formula: 104.0 K
kT at 300 K: 0.02585 eV
ECm/kT at 300 K: 0.480
peak separation at 20 K: 0.01480 eV
rough electron density of metal: 60 per nm^3
free-electron Fermi energy: 5.59 eV
level spacing 1, 2: 0.00190, 0.00110 eV
rough Si transverse mass: 0.19 m_e
channel quantum capacitance: 0.254 aF/nm^2
ECm, channel charge confined under each crystal: 0.01567 eV
relative change of ECm, an overestimate: 26 %
rough barrier, oxide mass: 3.5 eV, 0.42 m_e
decay constant in oxide: 6.21 per nm
tunnel conductance, upper bound: 2.4e-10 x 2e^2/h
waiting time per electron, lower bound: 1.9e-04 s
rough contact potential to channel and gates: 0.8 V
electrons it draws onto 1, 2: 7.5, 9.5
peak tunnel-oxide field from it: 6.3 MV/cm
all tests passed
```
